# Passive Foster Models from Noisy Heating Curves: Nonnegative Fits and Grid Density: a numerical check

```python
# Result under test: a self-heating curve Z(t) = dT(t)/P, fitted by
#   Z(t) = sum_k R_k (1 - exp(-t/tau_k)),  R_k >= 0,  tau_k log-spaced,
# is a passive Foster model, and refining the grid (log spacing h) changes the
# fitted curve p_h by at most
#   |p - p_h|^2 <= R_p max_tau(a_tau . r) <= R_p |r|_1 M h^2 / 8,
# where p is the fit on a finer grid containing the coarse one, R_p its total
# resistance, r the coarse residual, a_tau the sampled unit response, and
# M = (2+sqrt5) exp(-(3+sqrt5)/2) bounds its second derivative in ln(tau).
# Units: SI inside; printed units are given in the labels.
# Synthetic truth: germanium die / adhesive / copper / grease, 1-D heat flow.
import numpy as np
import mpmath as mp
from scipy.optimize import nnls
from scipy import constants as const


def unit_response(times, taus):
    return -np.expm1(-np.asarray(times)[:, None] / np.asarray(taus)[None, :])


def fit_nonnegative(A, b, tol=1e-11):
    """Active-set nonnegative least squares, QR/SVD based inner solves."""
    ncol = A.shape[1]
    x = np.zeros(ncol)
    passive = np.zeros(ncol, bool)
    banned = np.zeros(ncol, bool)
    for _ in range(5000):
        gradient = A.T @ (b - A @ x)
        gradient[passive | banned] = -np.inf
        j = int(np.argmax(gradient))
        if gradient[j] <= tol:
            return x
        passive[j] = True
        first = True
        while True:
            trial = np.zeros(ncol)
            trial[passive] = np.linalg.lstsq(A[:, passive], b, rcond=None)[0]
            if first and trial[j] <= 0:      # rounding: this column cannot help
                passive[j] = False
                banned[j] = True
                break
            first = False
            bad = np.flatnonzero(passive & (trial <= 0))
            if bad.size == 0:
                x = trial
                banned[:] = False
                break
            steps = x[bad] / (x[bad] - trial[bad])
            x = x + steps.min() * (trial - x)
            x[bad[np.argmin(steps)]] = 0.0
            passive &= x > 0
            x[~passive] = 0.0
    raise RuntimeError("active-set iteration did not finish")


def clusters(x):
    groups = []
    for k in np.flatnonzero(x > 0):
        if groups and k == groups[-1][-1] + 1:
            groups[-1].append(k)
        else:
            groups.append([k])
    return groups


# ---------------- structure and true response ----------------
area, power, sigma, T0 = 1e-4, 50.0, 0.05, 300.0
# name, thickness m, conductivity W/(m K), heat capacity J/(m^3 K), cells
layers = [("germanium", 300e-6, 60.0, 1.70e6, 150),
          ("adhesive", 25e-6, 2.0, 2.0e6, 10),
          ("copper", 2e-3, 400.0, 3.45e6, 80)]
grease = 2e-5                                    # m^2 K/W
nodes = 1 + sum(layer[4] for layer in layers)
G = np.zeros((nodes, nodes))
C = np.zeros(nodes)
i = 0
for _, thick, cond, heatcap, cells in layers:
    dx = thick / cells
    for _ in range(cells):
        g = cond * area / dx
        G[i, i] += g
        G[i + 1, i + 1] += g
        G[i, i + 1] -= g
        G[i + 1, i] -= g
        C[i] += heatcap * area * dx / 2
        C[i + 1] += heatcap * area * dx / 2
        i += 1
G[-1, -1] += area / grease
root = np.sqrt(C)
rates, V = np.linalg.eigh(G / np.outer(root, root))
tau_true = 1 / rates
R_true = V[0]**2 / C[0] / rates
die_base = layers[0][4]
R_transfer = V[0] * V[die_base] / (root[0] * root[die_base]) / rates
R_layers = [L / (k * area) for _, L, k, _, _ in layers] + [grease / area]
R_total = sum(R_layers)
assert abs(R_true.sum() / R_total - 1) < 1e-8
assert R_transfer.min() < -1e-3 * R_total        # remote sensor: negative weight


def line_impedance(s):
    """Continuous layered line seen from the heated face."""
    load = mp.mpf(grease / area)
    for _, L, k, c, _ in reversed(layers):
        gamma = mp.sqrt(s * c / k)
        z0 = 1 / (k * area * gamma)
        th = mp.tanh(gamma * L)
        load = z0 * (load + z0 * th) / (z0 + load * th)
    return load


mesh_error = 0.0
for t in (1e-5, 1e-3, 1e-2, 1e-1, 1.0):
    exact = float(mp.invertlaplace(lambda s: line_impedance(s) / s, t,
                                   method="talbot"))
    model = float((unit_response([t], tau_true) @ R_true)[0])
    mesh_error = max(mesh_error, power * abs(exact - model))
assert mesh_error < 0.1 * sigma

times = np.logspace(-5, 1, 121)
m = times.size
z_true = unit_response(times, tau_true) @ R_true
rng = np.random.default_rng(1)
data = z_true + sigma / power * rng.standard_normal(m)

# ---------------- interpolation constant ----------------
M = (2 + np.sqrt(5)) * np.exp(-(3 + np.sqrt(5)) / 2)
u = np.linspace(-12, 12, 48001)
du = 1e-3
step = lambda v: -np.expm1(-np.exp(-v))
curv = (step(u + du) - 2 * step(u) + step(u - du)) / du**2
assert abs(np.abs(curv).max() / M - 1) < 1e-4
densities = [1, 2, 4, 8, 16, 32, 64]
for n in densities:
    h = np.log(10) / n
    worst = 0.0
    for theta in (0.2, 0.5, 0.8):
        err = (1 - theta) * step(u - theta * h) + theta * step(u + (1 - theta) * h) - step(u)
        worst = max(worst, np.abs(err).max())
    ratio = worst / (M * h**2 / 8)
    assert ratio <= 1 + 1e-6
assert ratio > 0.99                              # constant is sharp for small h

# ---------------- fits on nested grids ----------------
grid = {n: np.logspace(-6, 1, 7 * n + 1) for n in densities}
mat = {n: unit_response(times, grid[n]) for n in densities}
fit = {n: fit_nonnegative(mat[n], data) for n in densities}
curve = {n: mat[n] @ fit[n] for n in densities}
resid = {n: np.linalg.norm(data - curve[n]) for n in densities}
library_norm = nnls(mat[4], data)[1]
assert abs(library_norm / resid[4] - 1) < 1e-7
for a, b in zip(densities[:-1], densities[1:]):
    assert resid[b] <= resid[a] + 1e-9
fast_cut = 0.03
R_fast = {n: fit[n][grid[n] < fast_cut].sum() for n in densities}
R_fast_true = R_true[tau_true < fast_cut].sum()
ref = densities[-1]
change, certificate, prior = {}, {}, {}
for n in densities[:-1]:
    r = data - curve[n]
    h = np.log(10) / n
    change[n] = power * np.linalg.norm(curve[ref] - curve[n]) / np.sqrt(m)
    top = max((mat[ref].T @ r).max(), 0.0)
    certificate[n] = power * np.sqrt(fit[ref].sum() * top / m)
    prior[n] = power * np.sqrt(fit[ref].sum() * np.abs(r).sum() * M * h**2 / 8 / m)
    assert change[n] <= certificate[n] + 1e-6
    assert certificate[n] <= prior[n] + 1e-6
spread = lambda v: (max(v) - min(v)) / np.mean(v)
fine = [4, 8, 16, 32, 64]
spread_total = spread([fit[n].sum() for n in fine])
spread_largest = spread([fit[n].max() for n in fine])
assert spread_largest > 5 * spread_total

# noise-free data: pure grid error against the interpolation bound
clean, clean_bound = {}, {}
for n in (1, 2, 4):
    x = fit_nonnegative(mat[n], z_true)
    clean[n] = power * np.linalg.norm(mat[n] @ x - z_true) / np.sqrt(m)
    h = np.log(10) / n
    clean_bound[n] = power * R_total * (M * h**2 / 8 + np.exp(-times[0] / grid[n][0]))
    assert clean[n] <= clean_bound[n]
n_rule = np.log(10) * np.sqrt(M * R_total * power / (8 * sigma))

# ---------------- unconstrained fit, passivity ----------------
omega = np.logspace(-2, 7, 2000)
real_part = lambda R, tau: (R / (1 + (omega[:, None] * tau)**2)).sum(axis=1)
free = np.linalg.lstsq(mat[4], data, rcond=None)[0]
free_min_re = real_part(free, grid[4]).min()
assert free.min() < 0 and free_min_re < 0
# a negative residue does not by itself exclude a positive real part
assert real_part(np.array([1.0, -0.1]), np.array([1.0, 2.0])).min() > 0

n_model = 16
R_m, tau_m, merge_bound = [], [], 0.0
for group in clusters(fit[n_model]):
    w = fit[n_model][group]
    x = np.log(grid[n_model][group])
    R_m.append(w.sum())
    tau_m.append(np.exp((w * x).sum() / w.sum()))
    merge_bound += M / 8 * w.sum() * (x[-1] - x[0])**2
R_m, tau_m = np.array(R_m), np.array(tau_m)
merged = unit_response(times, tau_m) @ R_m
merge_change = np.abs(merged - curve[n_model]).max()
assert merge_change <= merge_bound + 1e-12
C_m = tau_m / R_m
state = np.zeros(R_m.size)
work = 0.0
for _ in range(500):                             # random drive of both signs
    p = rng.standard_normal()
    dt = 10**rng.uniform(-5, 0)
    decay = np.exp(-dt / tau_m)
    work += p * (R_m * p * dt + (state - R_m * p) * tau_m * (1 - decay)).sum()
    state = R_m * p + (state - R_m * p) * decay
    assert work >= 0.5 * (C_m * state**2).sum() * (1 - 1e-9)

# ---------------- repeated noise ----------------
draws = 100
noise = sigma / power * rng.standard_normal((draws, m))
mc_error, mc_sets = {}, {}
for n in (1, 2, 4, 8, 32):
    sols = np.array([fit_nonnegative(mat[n], z_true + e) for e in noise])
    fits = sols @ mat[n].T
    mc_error[n] = power * np.mean(np.linalg.norm(fits - z_true, axis=1)) / np.sqrt(m)
    mc_sets[n] = sols
    moved = np.linalg.norm(np.diff(fits, axis=0), axis=1)
    assert np.all(moved <= np.linalg.norm(np.diff(noise, axis=0), axis=1) + 1e-9)
assert abs(mc_error[32] / mc_error[8] - 1) < 0.10
std_total = mc_sets[8].sum(axis=1).std(ddof=1)
std_fast = mc_sets[8][:, grid[8] < fast_cut].sum(axis=1).std(ddof=1)
std_largest = mc_sets[8].max(axis=1).std(ddof=1)

# ---------------- neglected effects (rough inputs) ----------------
flux = power / area
L_ge, k_ge, c_ge = layers[0][1:4]
L_cu, k_cu = layers[2][1:3]
expo = 1.2                                       # k of Ge ~ T^-expo
T_bottom = T0 + power * sum(R_layers[1:])
T_top = (T_bottom**(1 - expo) + (1 - expo) * flux * L_ge
         / (k_ge * T0**expo))**(1 / (1 - expo))
extra_k = T_top - T_bottom - flux * L_ge / k_ge
side = np.sqrt(area)
wide = side + 2 * L_cu                           # 45 degree spreading
less_spread = power * (R_layers[2] + R_layers[3]
                       - L_cu / (k_cu * side * wide) - grease / wide**2)
rise = power * R_total
h_air = 10.0
loss = (h_air + 4 * const.sigma * (T0 + rise / 2)**3) * area * rise / power
gap, leak_density, volts = 0.66, 10.0, 10.0      # eV, A/m^2 at T0, V
kB_eV = const.k / const.e
hot = T0 + rise
ni_ratio = (hot / T0)**1.5 * np.exp(gap / (2 * kB_eV) * (1 / T0 - 1 / hot))
leak_power = leak_density * area * volts * ni_ratio**2
depth, edge, sound = 1e-6, 1e-6, 4e3             # m, s, m/s
depth_error = flux * depth / k_ge
edge_error = power * z_true[0] / (2 * times[0]) * edge / 2
diffusivity = k_ge / c_ge
free_path = 3 * diffusivity / sound

# ---------------- output ----------------
for name, L, k, c, _ in layers:
    print(f"{name}: {L*1e6:.0f} um, k {k:.0f} W/(m K), c {c/1e6:.2f} MJ/(m3 K)")
print(f"grease {grease*1e6:.0f} mm2 K/W; area {area*1e4:.0f} cm2; power {power:.0f} W")
print(f"noise {sigma} K; {m} samples, {times[0]*1e6:.0f} us to {times[-1]:.0f} s; T0 {T0:.0f} K")
print("R die, adhesive, copper, grease (mK/W):", *[f"{1e3*v:.1f}" for v in R_layers])
print(f"true R_th {1e3*R_total:.1f} mK/W; final rise {rise:.2f} K; first sample {power*z_true[0]:.3f} K")
for k in (0, 1):
    print(f"true slow term {k+1}: tau {1e3*tau_true[k]:.2f} ms, R {1e3*R_true[k]:.1f} mK/W")
print(f"true R with tau < {1e3*fast_cut:.0f} ms: {1e3*R_fast_true:.1f} mK/W")
print(f"mesh error vs Laplace inversion {mesh_error:.5f} K")
print(f"most negative R, sensor under die: {1e3*R_transfer.min():.1f} mK/W")
print(f"M {M:.5f}; M/8 {M/8:.5f}; sufficient density {n_rule:.1f} per decade")
print("n/decade, columns, active, groups, rms resid K, R_th, R_fast, R_max (mK/W)")
for n in densities:
    print(f"{n:2d} {grid[n].size:4d} {np.sum(fit[n] > 0):3d} {len(clusters(fit[n])):3d} "
          f"{power*resid[n]/np.sqrt(m):.5f} {1e3*fit[n].sum():.2f} "
          f"{1e3*R_fast[n]:.2f} {1e3*fit[n].max():.2f}")
print("n/decade, rms change to n=64, certificate, prior bound (K)")
for n in densities[:-1]:
    print(f"{n:2d} {change[n]:.5f} {certificate[n]:.5f} {prior[n]:.5f}")
print(f"spread n=4..64: R_th {100*spread_total:.3f} %, R_max {100*spread_largest:.1f} %")
for n in clean:
    print(f"noise-free n={n}: rms error {clean[n]:.5f} K, bound {clean_bound[n]:.4f} K")
print(f"mean rms curve error, {draws} draws (K):",
      *[f"n={n}: {v:.5f}" for n, v in mc_error.items()])
print(f"noise std at n=8 (mK/W): R_th {1e3*std_total:.2f}, R_fast {1e3*std_fast:.2f}, R_max {1e3*std_largest:.2f}")
print(f"unconstrained n=4: min R {free.min():.2e} K/W, min Re Z {free_min_re:.2e} K/W")
print(f"merged model from n={n_model}: tau (ms), R (mK/W), C (J/K)")
for t, R, c in zip(tau_m, R_m, C_m):
    print(f"  {1e3*t:.4g}  {1e3*R:.3f}  {c:.4g}")
print(f"merging changes curve by {power*merge_change:.5f} K, bound {power*merge_bound:.5f} K")
print(f"merged model vs truth: max error {power*np.abs(merged - z_true).max():.4f} K")
print(f"neglected: Ge k ~ T^-{expo}: +{extra_k:.3f} K; wider base: -{less_spread:.2f} K")
print(f"top-face loss {100*loss:.3f} % of power (air {h_air:.0f} W/(m2 K))")
print(f"leakage: ni x{ni_ratio:.2f}, {1e3*leak_power:.1f} mW at {volts:.0f} V, {leak_density/10:.0f} mA/cm2 cold")
print(f"heater depth {depth*1e6:.0f} um: < {depth_error:.4f} K; edge {edge*1e6:.0f} us: {edge_error:.4f} K")
print(f"phonon path {free_path*1e9:.0f} nm; diffusion length at first sample {1e6*np.sqrt(diffusivity*times[0]):.1f} um")
print("success")
```

Printed output:

```
germanium: 300 um, k 60 W/(m K), c 1.70 MJ/(m3 K)
adhesive: 25 um, k 2 W/(m K), c 2.00 MJ/(m3 K)
copper: 2000 um, k 400 W/(m K), c 3.45 MJ/(m3 K)
grease 20 mm2 K/W; area 1 cm2; power 50 W
noise 0.05 K; 121 samples, 10 us to 10 s; T0 300 K
R die, adhesive, copper, grease (mK/W): 50.0 125.0 50.0 200.0
true R_th 425.0 mK/W; final rise 21.25 K; first sample 0.177 K
true slow term 1: tau 163.47 ms, R 260.5 mK/W
true slow term 2: tau 7.97 ms, R 143.4 mK/W
true R with tau < 30 ms: 164.5 mK/W
mesh error vs Laplace inversion 0.00029 K
most negative R, sensor under die: -8.8 mK/W
M 0.30900; M/8 0.03863; sufficient density 9.3 per decade
n/decade, columns, active, groups, rms resid K, R_th, R_fast, R_max (mK/W)
 1    8   5   2 0.34627 431.49 145.57 233.81
 2   15   7   5 0.14630 427.48 154.32 168.68
 4   29   8   5 0.04700 425.38 163.74 221.35
 8   57  11   7 0.04247 425.18 163.59 181.29
16  113  11   7 0.04185 425.48 164.27 155.17
32  225  11   7 0.04173 425.59 164.49 213.69
64  449  10   7 0.04172 425.60 164.50 167.13
n/decade, rms change to n=64, certificate, prior bound (K)
 1 0.34285 0.50820 1.06228
 2 0.13891 0.16858 0.34247
 4 0.01907 0.03181 0.10054
 8 0.00564 0.00900 0.04754
16 0.00162 0.00296 0.02350
32 0.00017 0.00121 0.01172
spread n=4..64: R_th 0.100 %, R_max 35.3 %
noise-free n=1: rms error 0.34557 K, bound 4.3527 K
noise-free n=2: rms error 0.14176 K, bound 1.0889 K
noise-free n=4: rms error 0.02159 K, bound 0.2730 K
mean rms curve error, 100 draws (K): n=1: 0.34572 n=2: 0.14222 n=4: 0.02497 n=8: 0.01447 n=32: 0.01344
noise std at n=8 (mK/W): R_th 0.31, R_fast 0.87, R_max 5.35
unconstrained n=4: min R -1.03e+00 K/W, min Re Z -1.54e-01 K/W
merged model from n=16: tau (ms), R (mK/W), C (J/K)
  0.001  1.565  0.000639
  0.01159  2.465  0.0047
  0.1778  10.812  0.01645
  1.924  5.160  0.3729
  7.956  144.271  0.05515
  163.2  260.670  0.6262
  1e+04  0.542  1.846e+04
merging changes curve by 0.01001 K, bound 0.01650 K
merged model vs truth: max error 0.0143 K
neglected: Ge k ~ T^-1.2: +0.202 K; wider base: -5.61 K
top-face loss 0.071 % of power (air 10 W/(m2 K))
leakage: ni x2.58, 66.5 mW at 10 V, 1 mA/cm2 cold
heater depth 1 um: < 0.0083 K; edge 1 us: 0.0044 K
phonon path 26 nm; diffusion length at first sample 18.8 um
success
```
